In a model zinc-blende crystal whose only scatterers are piezoelectrically active sound waves, the computed electron mobility is 3.18×10⁵ cm²/(V s) at 100 K and 2.25×10⁵ cm²/(V s) at 200 K. Doubling the temperature doubles the thermal intensity of the long sound waves (ħω ≪ k_BT) that scatter the electrons, yet the mobility falls by a factor √2, not 2. Doubling the electron mass at 100 K lowers it to 1.12×10⁵ cm²/(V s), a factor 2√2. Both factors follow from a relaxation time proportional to (E/m)^(1/2)/T, that is, to the electron speed divided by the temperature. Two derivations of this law are given here, starting from the same electric potential. The numbers belong to this one mechanism. In a real crystal with such parameters it does not limit the mobility at these temperatures: a deformation potential of 8 eV alone would give about 2×10⁵ cm²/(V s) at 100 K and 8×10⁴ cm²/(V s) at 200 K, and polar optical phonons limit it more strongly still at 200 K. Piezoelectric scattering leads among the phonon mechanisms only at lower temperature, and impurities must then also be scarce.

**The potential of a sound wave**

Gaussian units are used, and e > 0, so the electron has charge −e. The band is spherical and parabolic, E = ħ²k²/(2m). The carriers are nondegenerate and, for now, too dilute to screen. The crystal has volume L³, density ρ and dielectric constant ε. Its elasticity is taken as isotropic, with constants c_l for longitudinal and c_t for transverse waves; a wave of branch λ has ω = v_λ q and c_λ = ρv_λ².

Zinc blende has one piezoelectric constant, e14. With the strain S_jk = ½(∂_j u_k + ∂_k u_j),

P_x = 2 e14 S_yz, and cyclically for P_y, P_z.

Let u = ξ A exp(iq·r), where ξ is the unit polarization vector and n = q/q. Then

P_x = i q e14 A (n_y ξ_z + n_z ξ_y) exp(iq·r).

In n·P each product such as n_y n_z ξ_x occurs twice, so

div P = i q n·P = −2 q² e14 G A exp(iq·r),

G = n_y n_z ξ_x + n_z n_x ξ_y + n_x n_y ξ_z.

Without free charge, D = −ε∇φ + 4πP has zero divergence:

ε q² φ − 8π q² e14 G A exp(iq·r) = 0,

φ = (8π e14 G/ε) A exp(iq·r).

The factors q² cancel. The potential follows the displacement, whereas a deformation potential follows the strain and carries an extra factor q. Long waves are therefore relatively more effective here.

A useful measure of the coupling is the ratio of field energy to elastic energy in the wave:

κ_λ(n) = [ε q²|φ|²/(8π)] / [½ c_λ q²|A|²] = 4π e14² (2G_λ)²/(ε c_λ).

The field also stiffens the crystal by this relative amount, which is neglected. The potential energy −eφ has the squared amplitude

|U_q|² = e² (8π e14 G_λ/ε)² |A|² = (4π e²/ε) κ_λ(n) c_λ |A|².   (1)

**First derivation: phonons and final states**

*Amplitude.* A mode with N phonons has energy ħω(N + ½), half of it potential. The potential energy belonging to one q is ½ρL³ω²|A|², hence

⟨|A|²⟩ = ħ(N + ½)/(ρL³ω) = ħN/(2ρL³ω) + ħ(N + 1)/(2ρL³ω).

The two terms belong to absorption and emission. With x = ħω/(k_BT), the Planck function gives N + ½ = 1/x + x/12 + …. For x ≪ 1, therefore,

⟨|A|²⟩ = k_BT/(ρL³ω²) = k_BT/(L³ c_λ q²),   (2)

with a relative correction x²/12. At x = 0.1 an oscillator variance computed from matrices is 1.00083 times the classical value, as this predicts.

If the phonon energy is also neglected in energy conservation, absorption and emission lead to the same energy shell and their rates add. Equations (1) and (2) give, summed over branches,

|M|² = 4π e² κ(n) k_BT/(ε L³ q²), κ(n) = Σ_λ κ_λ(n).   (3)

*Averaging the coupling.* This derivation replaces κ(n) by its uniform average K² over directions. The required moments follow from three independent unit Gaussian variables g_i = r n_i, whose length r is independent of n. Since ⟨r⁴⟩ = 3·5 and ⟨r⁶⟩ = 3·5·7,

1 = ⟨g_x²g_y²⟩ = 15 ⟨n_x²n_y²⟩,

1 = ⟨g_x²g_y²g_z²⟩ = 105 ⟨n_x²n_y²n_z²⟩.

For a longitudinal wave ξ = n and 2G = 6n_x n_y n_z, so ⟨(2G)²⟩ = 36/105 = 12/35. Summed over three orthonormal polarizations, (2G)² is 4(n_y²n_z² + n_z²n_x² + n_x²n_y²), with average 4·3/15 = 4/5. The two transverse branches together have the remainder, 4/5 − 12/35 = 16/35. Thus

K² = (4π e14²/ε) [12/(35 c_l) + 16/(35 c_t)].   (4)

The example uses round parameters: ε = 12, e14 = 5×10⁴ statC/cm², c_l = 1.4×10¹² dyn/cm² and c_t = 5×10¹¹ dyn/cm². Then

K² = [4π(5×10⁴)²/12] × [12/(35 × 1.4×10¹²) + 16/(35 × 5×10¹¹)]
= 6.41×10⁻⁴ + 2.394×10⁻³ = 3.035×10⁻³.

The transverse waves supply 79% of the coupling. They have the larger angular weight and the smaller elastic constant. On average the neglected stiffening, summed over branches, is about 0.3%.

*Relaxation rate.* The golden rule gives

W(k,k') = (2π/ħ) [4π e² K² k_BT/(ε L³ q²)] δ(E' − E), q = k' − k.

After the averaging, W depends on direction through the scattering angle θ alone. A deviation f₁ = a·k, with a depending on energy, then relaxes as

Σ_k' W [f₁(k') − f₁(k)] = −f₁(k) Σ_k' W (1 − cos θ) = −f₁(k)/τ,

because the components of k' perpendicular to k cancel in the sum. On the energy shell

q² = 2k²(1 − cos θ), so (1 − cos θ)/q² = 1/(2k²).

The angular dependence has disappeared. Scattering conserves spin, and the density of final states per spin and volume is mk/(2π²ħ²). Therefore

1/τ = (2π/ħ) (4π e² K² k_BT/ε) [1/(2k²)] [mk/(2π²ħ²)]
= 2m e² K² k_BT/(ε ħ³ k).   (5)

Inserting k = √(2mE)/ħ and inverting,

τ(E) = ε ħ² E^(1/2) / (√2 e² K² m^(1/2) k_BT).   (6)

The density of states grows as k, but the factor 1/(2k²) falls faster. Fast electrons need larger wave vectors to turn around, and at those wave vectors the potential fluctuations are weaker.

Without the weight 1 − cos θ the total collision rate would contain ∫d(cos θ)/(1 − cos θ), which diverges logarithmically at small angles. Those collisions hardly change the momentum, and τ stays finite.

*Mobility.* In a field F along x the force is −eF. The steady linearized Boltzmann equation is

−(eF/ħ) ∂f₀/∂k_x = −f₁/τ.

With ∂f₀/∂k_x = ħv_x ∂f₀/∂E and ∂f₀/∂E = −f₀/(k_BT),

f₁ = −eF τ v_x f₀/(k_BT).

The drift velocity is −(eF/k_BT)⟨v_x²τ⟩, where the brackets denote the Maxwell average. Mobility is the drift speed divided by the field, and v² = 2E/m, so

μ = e⟨v²τ⟩/(3k_BT) = 2e⟨Eτ⟩/(3m k_BT).

Write τ = B E^(1/2). The Maxwell weight in energy is E^(1/2) exp(−E/k_BT), hence

⟨E^(3/2)⟩ = (k_BT)^(3/2) Γ(3)/Γ(3/2) = (4/√π)(k_BT)^(3/2),

μ = (e/m) [8/(3√π)] B (k_BT)^(1/2).

Taking B from equation (6),

μ = 8 ε ħ² / [3√(2π) e K² m^(3/2) (k_BT)^(1/2)].   (7)

For m = 0.1 electron masses and T = 100 K, equation (6) gives τ(k_BT) = 1.202×10⁻¹¹ s. The effective time in the mobility is

[8/(3√π)] × 1.202×10⁻¹¹ s = 1.808×10⁻¹¹ s.

Multiplication by e/m gives μ = 9.53×10⁷ cm²/(statV s), or 3.18×10⁵ cm²/(V s).

**Second derivation: a frozen random potential and diffusion**

*Amplitude.* Now treat the lattice as a classical elastic medium that is static during each collision. A typical electron is much faster than sound (about 30 times the longitudinal speed at E = k_BT in the example below equation (4), with m = 0.1 electron masses and T = 100 K), so it crosses a wavelength before the wave has moved far. Over the longer time τ the wave may pass through more than one period; successive collisions are treated as independent. Its elastic energy is (L³/2) Σ_q c_λ q²|A_q|² in each branch. A real displacement makes the amplitudes at q and −q complex conjugates (up to the sign convention for ξ), hence equal in magnitude, so the pair has energy L³c_λq²|A_q|². This is quadratic in two independent real variables, the real and imaginary parts of A_q. Each carries k_BT/2, so

L³ c_λ q² ⟨|A_q|²⟩ = k_BT.

This is equation (2), obtained without phonons. The electron moves in a static random potential of spectrum (3), with κ(n) left unaveraged:

W(k,k') = (2π/ħ) [4π e² κ(n) k_BT/(ε L³ q²)] δ(E' − E).

*Decay of momentum on one shell.* Let h(k,t) be a deviation of the distribution on a shell of energy E, and let X = Σ_k k_x h. Then

dX/dt = Σ_k Σ_k' W k_x [h(k') − h(k)].

Since W(k,k') = W(k',k), exchanging the labels and taking half the sum of the two forms gives

dX/dt = −½ Σ_k Σ_k' W (k_x − k'_x) [h(k) − h(k')].

Assume that h keeps the form b(t)k_x, the first angular harmonic. Then X = b Σ_k k_x² decays at the rate

1/τ = ½ Σ_k Σ_k' W (k_x − k'_x)² / Σ_k k_x².

Cubic symmetry gives the same rate for y and z. Adding the three numerators and the three denominators leaves it unchanged:

1/τ = ½ Σ_k Σ_k' W q² / Σ_k k².

The q² cancels the 1/q² in W, leaving κ(n). When k and k' each run uniformly over the sphere, no direction is preferred for k' − k, so n is uniformly distributed. The average of κ(n) over all pairs is therefore K², and

1/τ = [1/(2k²)] (2π/ħ) (4π e² K² k_BT/ε) [mk/(2π²ħ²)],

which is equation (5). The uniform average was put in by hand before; here it results from the projection on the first harmonic.

*Mobility from diffusion.* Since ħk = mv, equation (5) can be written with the speed:

τ = ε ħ² v/(2e² K² k_BT).   (8)

At given speed the mass has dropped out. The mean square displacement along x grows at long times as 2Dt, with D = ∫₀^∞ ⟨v_x(t)v_x(0)⟩ dt. Weighting the electrons by v_x(0) prepares a first harmonic on every shell, and elastic scattering leaves each electron on its shell. If the deviation again remains a first harmonic, the correlation is (v²/3) exp(−t/τ) for speed v, and

D = ⟨v²τ⟩/3 = ε ħ² ⟨v³⟩/(6e² K² k_BT).

With s² = k_BT/m, the Maxwell average is

⟨v³⟩ = ∫v⁵ exp(−v²/2s²) dv / ∫v² exp(−v²/2s²) dv
= 8s⁶/[√(π/2) s³] = 8√(2/π) (k_BT/m)^(3/2).

To relate D to μ, consider equilibrium in the field F. The potential energy is eFx, so the density n_e varies as exp(−eFx/k_BT). The particle current vanishes:

−n_e μF − D dn_e/dx = −n_e μF + D eF n_e/(k_BT) = 0, so μ = eD/(k_BT).

Hence

μ = [ε ħ²/(6e K² (k_BT)²)] 8√(2/π) (k_BT/m)^(3/2)
= (4/3)√(2/π) ε ħ² / [e K² m^(3/2) (k_BT)^(1/2)].

Because (4/3)√(2/π) = 8/[3√(2π)], this is equation (7).

The opening numbers can now be read off. The Einstein relation gives 1/T, the wave intensity gives another 1/T, and ⟨v³⟩ gives T^(3/2), leaving T^(−1/2). The mass enters through ⟨v³⟩ alone, which gives m^(−3/2). These laws hold at fixed ε, e14, c_l and c_t. A mobility integrated numerically from the golden-rule rate reproduces both exponents.

**What each derivation assumes**

*Direction dependence.* The first derivation assumes a direction-independent coupling, after which its relaxation time solves the elastic Boltzmann equation. The second keeps κ(n) but assumes that the deviation remains a first harmonic. Neither assumption holds strictly in the crystal. For fixed k, let c = |k̂·n| = cos α. The scattering angle is θ = π − 2α, so

sin θ |dθ| = 2 sin 2α |dα| = 4c sin α |dα|.

Directions of q are thus weighted by c, not uniformly. At one energy, the computed rates for k along [100], [110] and [111] are 1.022, 1.002 and 0.972 times their mean over all directions of k.

The effect on the mobility is much smaller. Let C be the symmetric, positive collision operator acting on odd functions on the shell. The response to a field is proportional to (k_x, C⁻¹k_x), and the Cauchy–Schwarz inequality gives

(k_x, C⁻¹k_x) ≥ (k_x, k_x)²/(k_x, C k_x).

The right side is the first-harmonic result, so equation (7) is a lower bound for the elastic model with direction-dependent coupling. Solving the shell equation with cubic functions up to degree 3, 5 and 7 raises the mobility by 0.12%, 0.18% and 0.19%. The angular part of C depends on κ(n)/K² and not on E, T or m, so this correction changes the prefactor and leaves the power laws intact.

*Lattice motion.* The second derivation assumes a classical, static lattice from the start. The first shows what that costs. In the quasi-elastic limit the largest phonon energy, at q = 2k, satisfies

(ħω/k_BT)² = (2ħv_λk/k_BT)² = 8 (m v_λ²/k_BT)(E/k_BT).

At fixed E/k_BT this squared ratio falls as 1/T. With ρ = 5 g/cm³, the longitudinal sound speed is 5.29×10⁵ cm/s. For this speed and E = 2k_BT, the momentum-loss rate with phonon energies retained lies 0.11% below the quasi-elastic rate at 100 K and 1.07% below it at 10 K. This compares rates at one energy for an averaged coupling. The sign of the correction reverses between E = 3k_BT and 4k_BT, so the effect on the mobility is smaller: an inelastic solution with both branches raises it by about 0.02% at 100 K and 0.2% at 10 K.

*Shared assumptions.* Both derivations take the elasticity as isotropic, and for real zinc-blende crystals this costs more than any correction above. Choose cubic constants with the same spherical averages, c_l = (3c11 + 2c12 + 4c44)/5 and c_t = (c11 − c12 + 3c44)/5, but with 2c44/(c11 − c12) = 1.8, near the value for GaAs. The averaged coupling is then 13% below equation (4) and the mobility about 15% higher; the power laws are unchanged. Both derivations also use the golden rule, which requires at least Eτ/ħ ≫ 1. By equation (6) this product varies as E^(3/2), so the condition fails for sufficiently slow electrons. It is about 160 at E = k_BT in the example.

Both also neglect screening. A static potential φ changes the electron density by n_e eφ/(k_BT), which replaces εq²φ in Poisson's equation by ε(q² + q_s²)φ, with q_s² = 4πn_e e²/(εk_BT). The squared potential acquires the factor [q²/(q² + q_s²)]². Set w = q²/(4k²) = (1 − cos θ)/2, which is uniform between 0 and 1 in the relaxation integral, and a = q_s²/(4k²). The rate is multiplied by

∫₀¹ [w/(w + a)]² dw = ∫₀¹ [1 − 2a/(w + a) + a²/(w + a)²] dw
= 1 − 2a ln(1 + 1/a) + a/(1 + a).

For n_e = 10¹⁴ cm⁻³, T = 100 K and E = 2k_BT this is 0.998. Since a varies as n_e/(E T), screening becomes important at higher density and, at any density, for slow enough electrons. There τ no longer follows E^(1/2). The numerical check covers the potential, the averages, the rates, the directional correction, the inelastic rate at E = 2k_BT and the screening factor, all for isotropic elasticity.

Computed values

```
band mass: 0.10 electron masses
dielectric constant: 12.0
e14: 5.00e+04 statC/cm^2
c_l: 1.40e+12 dyn/cm^2
c_t: 5.00e+11 dyn/cm^2
mass density: 5.0 g/cm^3
temperature: 100 K
sound speed, longitudinal: 5.292e+05 cm/s
sound speed, transverse: 3.162e+05 cm/s
mean (2G)^2, longitudinal: 0.342857 (12/35 = 0.342857)
mean (2G)^2, two transverse: 0.457143 (16/35 = 0.457143)
K2 longitudinal part: 6.4114e-04
K2 transverse part: 2.3936e-03
K2 total: 3.0347e-03
transverse share of the rate: 78.9 percent
oscillator variance / classical, hw = 0.1 kT: 1.00083
thermal energy kB T: 1.3806e-14 erg
tau at E = kB T, formula: 1.2018e-11 s
tau at E = kB T, integral: 1.2018e-11 s
energy-averaged tau: 1.8082e-11 s
mobility, formula: 9.5342e+07 cm^2/(statV s)
mobility, integral: 9.5342e+07 cm^2/(statV s)
mobility, converted: 3.1803e+05 cm^2/(V s)
mobility at 50 K: 4.4976e+05 cm^2/(V s)
mobility at 200 K: 2.2488e+05 cm^2/(V s)
mobility at doubled mass, 100 K: 1.1244e+05 cm^2/(V s)
numerical exponent of T: -0.500000
numerical exponent of m: -1.500000
rate for k along [100] / mean rate: 1.0219
rate for k along [110] / mean rate: 1.0020
rate for k along [111] / mean rate: 0.9722
mobility / l=1 result, basis degree 3: 1.001219
mobility / l=1 result, basis degree 5: 1.001757
mobility / l=1 result, basis degree 7: 1.001856
inelastic / quasi-elastic rate, E=2kT, 100 K: 0.99892
inelastic / quasi-elastic rate, E=2kT, 10 K: 0.98932
carrier density for screening: 1.0e+14 cm^-3
screened / unscreened rate, E=2kT, 100 K: 0.99831
```
